# The logarithmic phase of a steadily rotating growth spiral

Anyone who computes a growth spiral on a finite domain, or lays a calculated arm over an image of a hillock, must decide whether the distant turns may be replaced by an Archimedean spiral of constant pitch. The pitch converges with radius, but the phase error made by this replacement does not: it grows as the logarithm of the radius. For a given step law, the coefficient follows from the rotation rate alone. Once that rate is known, the correction can be put into an outer boundary condition without further knowledge of the core.

## Assumptions and statement

A single step moves along its normal, towards the lower terrace, at speed

$$v=v_0(1-r_c\kappa). \qquad (1)$$

Here $v_0$ is the constant speed of a straight step, $r_c$ is the critical radius, and the curvature $\kappa$ is positive where the grown terrace is convex. A circular island of radius $r_c$ therefore stands still. The step is isotropic and does not interact with its neighbours. One end is pinned at the origin, and the whole curve turns rigidly at rate $\omega>0$:

$$\varphi=\omega t-\theta(r),\qquad \theta'(r)>0 . \qquad (2)$$

At fixed polar angle $\varphi$, differentiation gives $\theta'\,dr/dt=\omega$, so the turns travel outwards. Define $W=\omega r_c/v_0$.

**Theorem.** Let $\theta$ be a smooth solution for all sufficiently large $r$ whose slope $\theta'$ tends to a finite positive limit. Then, as $r\to\infty$,

$$\theta=\frac{\omega}{v_0}r+W\ln\frac{r}{r_c}+C+\left(\frac1{2W}-W\right)\frac{r_c}{r}+O\!\left(\frac{r_c^2}{r^2}\right). \qquad (3)$$

The coefficient of the logarithm is $W=\omega r_c/v_0$, whatever core produced the rate $\omega$.

The constant $C$ depends on the origin of phase and on the length chosen inside the logarithm. The observable quantity is a phase difference between two radii.

From here to the end of the proof, lengths are in units of $r_c$ and times in units of $r_c/v_0$. Then $v_0=r_c=1$ and $\omega=W$.

## Lemma 1: the equation of the arm

*With $p=\theta'$ and $S=1+r^2p^2$, the arm obeys*

$$p'=G(r,p)=\frac{S^{3/2}-WrS-2p-r^2p^3}{r}. \qquad (4)$$

**Proof.** The step is the level curve $F=\varphi+\theta(r)-Wt=0$. Its gradient has radial component $p$ and angular component $1/r$, so $|\nabla F|=\sqrt{S}/r$. A point that stays on the curve satisfies $\partial_tF+v|\nabla F|=0$. Since $\partial_tF=-W$,

$$v=\frac{Wr}{\sqrt S}. \qquad (5)$$

This is positive, so $\mathbf n=\nabla F/|\nabla F|$ points in the direction of advance. Its components are $rp/\sqrt S$ and $1/\sqrt S$. The curvature is $\kappa=\nabla\cdot\mathbf n$; for an expanding circle this gives $+1/r$, as the sign convention requires. The angular component does not depend on $\varphi$, hence

$$\kappa=\frac1r\frac{d}{dr}\left(\frac{r\,\psi}{\sqrt{1+\psi^2}}\right),\qquad \psi=rp .$$

The derivative of $\psi/\sqrt{1+\psi^2}$ is $\psi'/(1+\psi^2)^{3/2}$, so

$$\kappa=\frac{\psi(1+\psi^2)+r\psi'}{r(1+\psi^2)^{3/2}} .$$

Inserting $\psi=rp$ and $\psi'=p+rp'$ makes the numerator $rp+r^3p^3+rp+r^2p'$. Division by $r$ gives

$$\kappa=\frac{2p+r^2p^3+rp'}{S^{3/2}} . \qquad (6)$$

The speed law $v=1-\kappa$ reads $Wr/\sqrt S=1-\kappa$. Multiplying by $S^{3/2}$ gives $WrS=S^{3/2}-2p-r^2p^3-rp'$, which is (4). ∎

## Lemma 2: the far slope

*If $p$ tends to a finite positive limit, then*

$$p=W\left[1+\frac1r+\frac{b}{r^2}\right]+O(r^{-3}),\qquad b=1-\frac1{2W^2}. \qquad (7)$$

**Proof.** For $p$ bounded away from zero, $S^{3/2}=r^3p^3(1+r^{-2}p^{-2})^{3/2}=r^3p^3+\tfrac32rp+O(1/r)$. Equation (4) becomes

$$G=r^2p^2(p-W)-rp^3+\tfrac32p-W+O(1/r). \qquad (8)$$

*The limit.* Let $p\to p_\infty$. Then $p'/r^2\to p_\infty^2(p_\infty-W)$. If this were not zero, $p$ would grow in magnitude as $r^3$ and could not converge. Hence $p_\infty=W$.

*The trial slope.* Put $q=W(1+a/r+b/r^2)$ into (8). The three groups give

- $r^2q^2(q-W)=W^3\left[ar+b+2a^2+O(1/r)\right]$,
- $-rq^3=-W^3\left[r+3a+O(1/r)\right]$,
- $\tfrac32q-W=\tfrac12W+O(1/r)$.

The terms proportional to $r$ cancel if $a=1$. The constant terms then cancel if $W^3(b+2-3)+W/2=0$, which gives $b=1-1/(2W^2)$. Since $q'=O(r^{-2})$, the remaining error $E=G(r,q)-q'$ satisfies $|E|\le M/r$ for some constant $M$.

*The true slope stays close to the trial slope.* Let $\delta=p-q$, which tends to zero. By the mean value theorem, $\delta'=A(r)\delta+E$, where $A=\partial G/\partial p$ is taken at a value between $p$ and $q$. From (4),

$$\frac{\partial G}{\partial p}=3rp\sqrt S-2Wr^2p-\frac2r-3rp^2\ \ge\ r^2p(3p-2W)-3rp^2-\frac2r , \qquad (9)$$

because $\sqrt S\ge rp$. Near $p=W$ the right side is $W^2r^2$ to leading order, so $A\ge\tfrac12W^2r^2$ at large $r$.

Suppose that $\delta(r_1)>K/r_1^3$ at some large $r_1$, with $K=2M/W^2$. Then $A\delta>M/r_1\ge|E|$ and $\delta$ increases. The threshold $K/r^3$ falls with $r$, so $\delta$ remains above it and keeps increasing. This contradicts $\delta\to0$. The same argument with reversed sign excludes $\delta<-K/r^3$. Thus $|\delta|\le K/r^3$. ∎

**Proof of the theorem.** Integrate (7) term by term:

$$\theta=Wr+W\ln r+C-\frac{Wb}{r}+O(r^{-2}),\qquad -Wb=\frac1{2W}-W .$$

The remainder $O(r^{-3})$ in $p$ is integrable to infinity; it contributes a constant, absorbed in $C$, and a tail $O(r^{-2})$. Restoring units gives (3). ∎

## What the logarithm means

A distant turn is nearly a circle, with speed $v_0(1-r_c/r)$. Successive turns pass a fixed point at the fixed interval $2\pi/\omega$. The inner turns are slower, so they lie closer together:

$$\lambda(r)\simeq\lambda_\infty\left(1-\frac{r_c}{r}\right),\qquad \lambda_\infty=\frac{2\pi v_0}{\omega}. \qquad (10)$$

Summing this small excess of turns over radius gives the logarithm. If the arms were exact circles, the passage time would give $\theta'=W/(1-1/r)$, whose integral $W[r+\ln(r-1)]$ contains $-W/r$. The other part of the $1/r$ term in (3), $+1/(2Wr)$, comes from the small angle between the arm and a circle. It shows where the logarithm dominates the correction to the slope: besides $r\gg r_c$, one needs $r\gg r_c/(2W^2)$, which is the stronger condition for slow rotation.

Compare the arm with an Archimedean spiral of pitch $\lambda_\infty$ that meets it at $r_1$. At equal phase, the true arm at $r_2$ lies at a smaller radius, by

$$\Delta r=\frac{\Delta\theta-(\omega/v_0)(r_2-r_1)}{\omega/v_0}\simeq r_c\ln\frac{r_2}{r_1}. \qquad (11)$$

The rotation rate has dropped out. Expressed as a phase the correction depends on $\omega$; expressed as a length, its coefficient is the critical radius.

## Which rotation rate a free spiral takes

**Lemma 3.** *If $p$ stays bounded at the centre, then $p=\tfrac12-Wr/3+O(r^2)$.*

**Proof.** For bounded $p$, $S=1+O(r^2)$, and (4) gives $rp'+2p=1-Wr+O(r^2)$. Multiplication by $r$ turns the left side into $(r^2p)'$. Integration from zero, where $r^2p=0$, gives $r^2p=r^2/2-Wr^3/3+O(r^4)$. ∎

By (6), the curvature at the centre is $2p(0)=1$, that is $1/r_c$, and the pinned end is at rest as it must be.

At the other end, two solutions with finite far slope and the same $W$ would differ by a $\delta$ obeying $\delta'=A\delta$. This grows as $\exp(W^2r^3/3)$, to leading order in the exponent, unless $\delta=0$. For given $W$ there is thus at most one acceptable outer solution. Joining it to the regular centre is one condition on one unknown, $W$.

Numerical integration from both ends, with $W$ sought between 0.32 and 0.34, gives

$$W=0.330958,\qquad \lambda_\infty=2\pi r_c/W=18.985\,r_c .$$

Changing the joining radius, the outer radius and the integration tolerance moved $W$ by $4\times10^{-10}$. This search does not prove that no other root exists. As a separate test, the time-dependent step equation was started from $\theta=0.5\,r$, a wrong pitch, on a disc of radius $25\,r_c$. Between times 110 and 120 it rotated at 0.33096.

The logarithm was tested with outer solutions started at $r=1000$ with $p=W$, hence without a logarithmic term. Inward integration forgets this start, for the same reason that deviations grow outwards. Between $r=100$ and $900$ the phase in excess of $Wr$ was fitted by a constant, a logarithm and three inverse powers. The logarithmic coefficient came out as 0.20000, 0.33096 and 0.50000 for $W=0.2$, $0.330958$ and $0.5$. The first and last cases stand for cores that impose another rate. For the free spiral the fitted $1/r$ coefficient was 1.1798, equal to $1/(2W)-W$ to the digits shown.

Two neighbouring turns near $r=209.45$ were 18.8961 apart, while (10) gives 18.8942. The difference is close to the next term: inverting (7) adds $\lambda_\infty/(2W^2r^2)=0.0020$.

## Worked example: a hillock in GaN vapour phase epitaxy

Take round parameters: temperature 1300 K, $r_c=5.0$ nm, vertical growth rate 2.0 µm/h and step energy $\beta=0.30$ eV/nm. A screw dislocation whose Burgers vector is the lattice length $c=0.52$ nm emits two steps, each one bilayer high. They are treated as identical arms half a turn apart, and the elastic strain around the dislocation is neglected. Because (1) is local, each obeys the theorem separately.

One rotation raises the surface by $c$. The growth rate is $2000/3600=0.5556$ nm/s, so

$$\omega=\frac{2\pi\times0.5556}{0.52}=6.71\ \text{rad/s},\qquad v_0=\frac{\omega r_c}{W}=\frac{6.713\times5.0}{0.33096}=101\ \text{nm/s}.$$

The far pitch of one arm is $18.985\times5.0=94.9$ nm. The terraces are half as wide, 47.5 nm, and the hillock slope is $\arctan(0.52/94.9)=0.31^\circ$.

Between $r_1=100$ nm and $r_2=1000$ nm, that is $20\,r_c$ and $200\,r_c$, the logarithm adds $0.33096\ln10=0.762$ rad. The next term adds $1.180\,(1/200-1/20)=-0.053$ rad, for a sum of 0.709 rad. The full numerical spiral gives 0.713 rad, or $40.8^\circ$. The radial lag is 10.8 nm, against 11.5 nm from the logarithm alone. That 7% excess arises because $r_1$ is not far above $r_c/(2W^2)\approx23$ nm.

The answer to the opening question depends on the use. The arm turns through $0.33096\times180+0.713=60.29$ rad over this range, so its mean pitch is $2\pi\times900/60.29=93.8$ nm. Reading $r_c$ from this mean pitch with the factor 18.985 gives a value only 1.2% low. Placing individual turns is another matter: an Archimedean arm of the far pitch, matched at 100 nm, is wrong at 1000 nm by 23% of a terrace width.

## Effects outside the theorem

**Overlapping diffusion fields.** Suppose adatoms desorb, diffuse a length $x_s$ and are captured at steps. On a terrace of width $\ell$ the excess density obeys $x_s^2n''=n-n_\infty$ and vanishes at both edges. Its slope at an edge is proportional to $\tanh(\ell/2x_s)$, and so is the step speed. Keeping the curvature factor of (1), the fixed passage interval of the two arms gives

$$\ell=\frac{\pi v_\infty}{\omega}\tanh\!\left(\frac{\ell}{2x_s}\right)\left(1-\frac{r_c}{r}\right),$$

where $v_\infty$ is the speed of an isolated straight step. Take logarithms and expand about the far width $\ell_\infty$:

$$(1-s)\frac{\delta\ell}{\ell_\infty}=-\frac{r_c}{r},\qquad s=\frac{d\ln\tanh(\ell/2x_s)}{d\ln\ell}=\frac{\ell_\infty/x_s}{\sinh(\ell_\infty/x_s)} .$$

At fixed far terrace width, the logarithmic coefficient is therefore multiplied by $1/(1-s)$. For 47.5 nm terraces the factor is 1.00, 1.09, 1.81 and 7.37 for $x_s=5$, 10, 20 and 50 nm. These are limits for large $r$. Solved without expansion between 100 and 1000 nm, the width equation multiplies the excess phase by 1.86 for $x_s=20$ nm and by 9.7 for $x_s=50$ nm; in the latter case it has no solution below about 73 nm. As desorption vanishes, $s\to1$ and the expansion fails: the steps then share a fixed supply, and $v_0$ is no longer a constant.

**Anisotropy.** Treat a distant turn as a closed convex loop, described by the distance $h(\alpha,t)$ from the origin to its tangent with normal direction $\alpha$. Its radius of curvature is $h+h''$, primes denoting $\alpha$ derivatives. With $h\simeq v_0(\alpha)t$ in the curvature term, $\partial_th=v_0(1-r_c\kappa)$ integrates to

$$h\simeq v_0t-r_c\frac{v_0}{v_0+v_0''}\ln t .$$

For $v_0\propto1+\epsilon\cos3\alpha$, the lag coefficient is multiplied by $(1+\epsilon)/(1-8\epsilon)$ in the fast directions and by $(1-\epsilon)/(1+8\epsilon)$ in the slow ones. This holds only for $\epsilon<1/8$, where $v_0+v_0''$ stays positive; beyond that the turns develop corners. At $\epsilon=0.01$ the factors are 1.10 and 0.92. In GaN, successive bilayers exchange their fast and slow directions. A fast arm closes the gap $\ell$ to the slow one ahead at relative speed $2\epsilon v_0$, so, if their different curvature lags are ignored, they meet near $r=\ell/(2\epsilon)$: 2.4 µm for $\epsilon=0.01$, but 0.24 µm for $\epsilon=0.10$. In this estimate, separate arms out to 1 µm need $\epsilon$ below about 0.024. The fast arm has the larger lag, which moves the meeting point outwards, by several per cent at $\epsilon=0.01$ and by some tens of per cent at $\epsilon=0.10$.

**Thermal wandering.** To linear order a nearly straight step relaxes with diffusivity $D=v_0r_c$. Thermal noise gives its displacement modes the variance $(k_BT/\beta k^2)(1-e^{-2Dk^2t})$ per unit length. Integration over $dk/2\pi$ is easiest after a time derivative, which leaves a Gaussian integral; the result is $\sigma^2=(k_BT/\beta)\sqrt{2Dt/\pi}$. With $t=r/v_0$,

$$\sigma^2=\frac{k_BT}{\beta}\sqrt{\frac{2r_cr}{\pi}} .$$

Here $k_BT=0.112$ eV, and at 1000 nm $\sigma=4.6$ nm, which is 43% of the lag. The estimate ignores the stretching of the arc as it expands, which raises $\sigma$ by roughly 10 to 30%, depending on the radius from which the fluctuations are followed. It suggests that the lag should be sought in an average over several directions or hillocks, not in one crossing of one arm.

**Strength of driving.** With $a=0.32$ nm, the area per GaN unit in a bilayer is $\sqrt3a^2/2$. The driving force $\beta\sqrt3a^2/(2r_c)$ is then 5.3 meV, a supersaturation of 4.9%. At a fixed rotation rate, replacing the linear curvature law by the exponential Gibbs–Thomson law multiplies the far logarithmic coefficient by 0.976. The rate selected by a free spiral also changes slightly.

**The real case.** The temperature and growth rate are roughly typical of GaN metal-organic vapour phase epitaxy; $r_c$ and $\beta$ are round choices, not measured values. The weakest assumptions are a strain-free core, short diffusion length and near isotropy. For a screw dislocation with Burgers vector $c$, a bulk estimate puts the elastic energy per GaN unit at $r_c$ near 0.4 of the driving force. This value takes a shear modulus of about 105 GPa. Such a term slows the rotation and widens the pitch by about 30 to 50%, depending on how the strain is cut off at the core; without a cutoff it opens a hollow core of radius about $0.3\,r_c$. Thus the pitch of 94.9 nm and the phases computed from it hold only without strain. The strain term in the step speed falls as $1/r^2$, so it changes the $1/r$ term in (3) but leaves the logarithmic coefficient $\omega r_c/v_0$ intact. The diffusion length under growth conditions is poorly known, and 20 nm would already raise the coefficient by 81% at fixed terrace width. The two step types of GaN can also differ in speed by more than the 2.4% limit on $\epsilon$ allows, and the arms can then pair up within about the first micrometre. The lag of 10.8 nm thus belongs to the ideal spiral. A measured lag yields $r_c$ through (11) only if the arms remain separate and $s$ is small. The main computed values are collected in the numerical output below.

## Values computed for the example and the checks

```
selected W = omega rc/v0 (log coefficient): 0.330958 rad
shift of W with other radii and tolerance: 4.2e-10
W from time-dependent step: 0.33096
imposed W 0.2000: fitted log coefficient 0.20000 rad
imposed W 0.3310: fitted log coefficient 0.33096 rad
imposed W 0.5000: fitted log coefficient 0.50000 rad
fitted 1/r coefficient, selected W: 1.1798 rad rc
formula 1/(2W) - W: 1.1798 rad rc
phase constant C, theta(0)=0: -0.3494 rad
far pitch of one arm: 18.9848 rc
turn spacing found near r = 209.45 rc: 18.8961 rc
turn spacing from formula there: 18.8942 rc
example temperature: 1300 K, kT: 0.1120 eV
example critical radius rc: 5.0 nm
example growth rate: 2.0 um/h
example step energy: 0.30 eV/nm
lattice lengths c, a: 0.52, 0.32 nm
rotation rate: 6.713 rad/s
straight-step speed v0: 101.4 nm/s
far pitch of one arm: 94.92 nm
far terrace width, two arms: 47.46 nm
hillock slope: 0.314 degrees
radii compared: 100 and 1000 nm
extra phase between them, full spiral: 0.7129 rad
extra phase, logarithm alone: 0.7621 rad
extra phase, logarithm and 1/r term: 0.7090 rad
extra phase, full spiral: 40.8 degrees
radial lag, full spiral: 10.77 nm
radial lag, logarithm alone: 11.51 nm
diffusion length 5 nm: log multiplied by 1.001
diffusion length 10 nm: log multiplied by 1.090
diffusion length 20 nm: log multiplied by 1.806
diffusion length 50 nm: log multiplied by 7.366
largest anisotropy, arms separate to 1000 nm: 0.0237
anisotropy 0.01: arms meet at 2373 nm
anisotropy 0.10: arms meet at 237 nm
anisotropy 0.01: log factor, fast direction: 1.098
anisotropy 0.01: log factor, slow direction: 0.917
thermal wandering at 1000 nm, rms: 4.59 nm
driving force per GaN unit: 5.32 meV
supersaturation: 4.86 percent
log factor from exponential Gibbs-Thomson law: 0.9764
```
